# Counting macrospin equilibria with the Poincaré index theorem: a numerical check

```python
"""
Result under test: for a macrospin m (unit vector) with dm/dt = v(m), v smooth
and tangent to the sphere, and only nondegenerate equilibria,
    nodes + foci + centers - saddles = 2.
Symbols: gamma gyromagnetic ratio, alpha damping, b = K m + B + c m^3 effective
field (tesla), b_s spin-torque field, p spin polarization direction.
    dm/dt = -gamma m x b - gamma b_s m x (m x p) + alpha m x dm/dt
Equilibria are enumerated algebraically, Jacobians are finite differences and
indices are winding numbers in a stereographic chart. Time unit: ns.
"""
import itertools
import numpy as np
from scipy import constants as const

GAMMA = const.physical_constants["electron gyromag. ratio"][0] * 1e-9
rng = np.random.default_rng(7)


def unit(a):
    a = np.asarray(a, dtype=float)
    return a / np.linalg.norm(a, axis=-1, keepdims=True)


def make_model(K, B, bs, p, alpha, cubic=0.0):
    """A m contains the anisotropy field and the spin-torque part b_s m x p."""
    A = np.diag(np.asarray(K, float)) + bs * np.cross(np.eye(3), p).T
    return A, np.asarray(B, float), alpha, cubic


def velocity(m, model):
    A, B, alpha, cubic = model
    torque = -GAMMA * np.cross(m, m @ A.T + B + cubic * m**3)
    return (torque + alpha * np.cross(m, torque)) / (1 + alpha**2)


def jacobian(m, model, h=1e-5):
    e1 = unit(np.cross(m, np.eye(3)[np.argmin(np.abs(m))]))
    E = np.array([e1, np.cross(m, e1)])
    d = (velocity(unit(m + h * E), model)
         - velocity(unit(m - h * E), model)) / (2 * h)
    return E @ d.T, E


def polish(m, model):
    for _ in range(3):
        J, E = jacobian(m, model)
        m = unit(m + np.linalg.solve(J, -E @ velocity(m, model)) @ E)
    return m


def rest_points(model):
    """All isolated solutions of A m + B = lam m with |m| = 1 (no cubic term),
    except those with nonzero B and lam an eigenvalue of A."""
    A, B = model[:2]
    found = []
    if np.linalg.norm(B) == 0:
        vals, vecs = np.linalg.eig(A)
        for k in range(3):
            if abs(np.imag(vals[k])) < 1e-12:
                m = unit(np.real(vecs[:, k]))
                found += [m, -m]
    else:
        q = np.real(np.poly(A))
        C = np.array([B, A @ B + q[1] * B,
                      A @ A @ B + q[1] * A @ B + q[2] * B])
        norm2 = sum(np.convolve(C[:, i], C[:, i]) for i in range(3))
        for lam in np.roots(np.polysub(np.convolve(q, q), norm2)):
            if abs(lam.imag) < 1e-12:
                x = lam.real
                found.append(unit((x * x * C[0] + x * C[1] + C[2])
                                  / np.polyval(q, x)))
    return [polish(m, model) for m in found]


# Right-handed chart frame; its south pole is a generic direction.
e3 = -unit([1, 2, 3])
e1 = unit([2, -1, 0])
FRAME = np.array([e1, np.cross(e3, e1), e3])


def winding(center, radius, model, points=2000):
    """Turns of dw/dt along a circle in the stereographic w plane."""
    w = center + radius * np.exp(2j * np.pi * np.arange(points + 1) / points)
    s = 1 + np.abs(w)**2
    n = np.column_stack([2 * w.real / s, 2 * w.imag / s, (2 - s) / s])
    v = velocity(n @ FRAME, model) @ FRAME.T
    f = (v[:, 0] + 1j * v[:, 1] - w * v[:, 2]) * s / 2
    return int(round(np.sum(np.angle(f[1:] / f[:-1])) / (2 * np.pi)))


def local_index(m, model, size=1e-3):
    n = FRAME @ m
    w0 = (n[0] + 1j * n[1]) / (1 + n[2])
    return winding(w0, size * (1 + abs(w0)**2) / 2, model)


def kind(J):
    det, tr = np.linalg.det(J), np.trace(J)
    assert abs(det) > 1e-9 * np.linalg.norm(J)**2, "degenerate equilibrium"
    if det < 0:
        return "saddle"
    if abs(tr) < 1e-7 * np.sqrt(det):
        return "center"
    return "node" if tr**2 >= 4 * det else "focus"


def census(model, points=None, label=None):
    points = rest_points(model) if points is None else points
    for a, b in itertools.combinations(points, 2):
        assert np.linalg.norm(a - b) > 1e-6
    names, total_index = [], 0
    for m in points:
        assert np.linalg.norm(velocity(m, model)) < 1e-9 * GAMMA
        J = jacobian(m, model)[0]
        names.append(kind(J))
        if label:
            index = local_index(m, model)
            assert index == np.sign(np.linalg.det(J))
            total_index += index
    N, F, C, S = [names.count(k) for k in ("node", "focus", "center", "saddle")]
    assert N + F + C - S == 2
    assert winding(0, 1e3, model) == 2
    if label:
        assert total_index == 2
        print(f"{label}: N{N} F{F} C{C} S{S}, N+F+C-S={N+F+C-S}")
    return N, F, C, S


def table(model):
    for m in rest_points(model):
        J = jacobian(m, model)[0]
        print(f" m=({m[0]:+.3f},{m[1]:+.3f},{m[2]:+.3f}) "
              f"det={np.linalg.det(J):.1f}/ns^2 tr={np.trace(J):+.3f}/ns "
              f"{kind(J)}")


# ---- Equation of motion: explicit form satisfies the implicit definition.
K = rng.normal(size=3)
B = rng.normal(size=3)
p = unit(rng.normal(size=3))
m = unit(rng.normal(size=(20, 3)))
v = velocity(m, make_model(K, B, 0.7, p, 0.3))
implicit = (-GAMMA * np.cross(m, K * m + B)
            - GAMMA * 0.7 * np.cross(m, np.cross(m, p)) + 0.3 * np.cross(m, v))
assert np.allclose(v, implicit, rtol=1e-10, atol=1e-9)

# ---- Random models without symmetry; damping must not alter any index.
trials, totals = 300, []
for _ in range(trials):
    K = rng.normal(size=3)
    B = rng.normal(size=3) * rng.uniform(0.05, 1.0)
    bs, alpha = 0.5 * rng.normal(), rng.uniform(0.0, 1.0)
    p = unit(rng.normal(size=3))
    damped = make_model(K, B, bs, p, alpha)
    free = make_model(K, B, bs, p, 0.0)
    points = rest_points(damped)
    totals.append(sum(census(damped, points)))
    for m in points:
        J, J0 = jacobian(m, damped)[0], jacobian(m, free)[0]
        assert abs(np.linalg.det(J) * (1 + alpha**2) - np.linalg.det(J0)) \
            < 1e-6 * np.linalg.norm(J0)**2
print(f"random models passed: {trials}")
print("  with 2, 4, 6 equilibria:", *[totals.count(k) for k in (2, 4, 6)])

# ---- Worked example: rough values for an in-plane CoFeB/MgO free layer.
Bk, Bd, alpha = 0.035, 0.800, 0.01
Ms, length, width, thick = 1.0e6, 100e-9, 50e-9, 2.5e-9
eta, RA, temperature = 0.6, 5e-12, 300.0
p = np.array([-1.0, 0.0, 0.0])
K = np.array([Bk, 0.0, -Bd])
zero = np.zeros(3)
k1, k2 = Bk, Bk + Bd
bs_per_J = const.hbar * eta / (2 * const.e * Ms * thick)
J_use = 8e10
bs_use = bs_per_J * J_use
bs_thr = alpha * (k1 + k2) / 2
bs_ann = Bd / 2
print(f"in-plane anisotropy field {Bk*1e3:.0f} mT")
print(f"out-of-plane field {Bd*1e3:.0f} mT, damping {alpha}")
print(f"Ms {Ms/1e6:.1f} MA/m, polarization {eta}")
print(f"size {length*1e9:.0f} x {width*1e9:.0f} x {thick*1e9:.1f} nm")
print(f"gamma {GAMMA:.2f} rad/(ns T)")
print(f"small-angle frequency {GAMMA*np.sqrt(k1*k2)/(2*np.pi):.2f} GHz")
print(f"current used {J_use/1e10:.1f} MA/cm2, b_s {bs_use*1e3:.2f} mT")
print(f"threshold b_s {bs_thr*1e3:.2f} mT, "
      f"current {bs_thr/bs_per_J/1e10:.2f} MA/cm2")

print("N nodes, F foci, C centers, S saddles")
census(make_model(K, zero, 0, p, 0.0), label="no damping")
census(make_model(K, zero, 0, p, alpha), label="damping 0.01")
census(make_model(K, zero, 0, p, 0.5), label="damping 0.5")
tilt = unit([-0.98, 0.17, 0.10])
print("field direction", *[f"{x:+.3f}" for x in tilt])
for field in (0.015, 0.040, 1.5):
    census(make_model(K, field * tilt, 0, p, alpha),
           label=f"field {field*1e3:.0f} mT")
census(make_model(K, zero, bs_thr, p, alpha), label="threshold current")
driven = make_model(K, zero, bs_use, p, alpha)
census(driven, label="current used")
below = census(make_model(K, zero, 0.99 * bs_ann, p, alpha),
               label="b_s = 0.99 Bd/2")
above = census(make_model(K, zero, 1.01 * bs_ann, p, alpha),
               label="b_s = 1.01 Bd/2")
assert sum(below) == 6 and sum(above) == 2

# Linear rates at m = +x against the analytic determinant and trace.
J = jacobian(np.array([1.0, 0, 0]), driven)[0]
assert np.isclose(np.linalg.det(J),
                  GAMMA**2 * (bs_use**2 + k1 * k2) / (1 + alpha**2), rtol=1e-6)
assert np.isclose(np.trace(J), GAMMA * (2 * bs_use - alpha * (k1 + k2))
                  / (1 + alpha**2), rtol=1e-5)

# Without spin torque, the determinant follows from the energy Hessian.
tilted = make_model(K, 0.015 * tilt, 0, p, alpha)
for m in rest_points(tilted):
    J, E = jacobian(m, tilted)
    b = K * m + 0.015 * tilt
    hessian = -E @ np.diag(K) @ E.T + (m @ b) * np.eye(2)
    assert np.isclose(np.linalg.det(J), GAMMA**2 * np.linalg.det(hessian)
                      / (1 + alpha**2), rtol=1e-5)
print("equilibria at 15 mT, no current:")
table(tilted)
print("equilibria at the current used, no field:")
table(driven)

# Cubic field c m^3: components are zero or share one magnitude.
cubic = make_model(zero, zero, 0, p, alpha, cubic=0.05)
points = [unit(s) for s in itertools.product((-1, 0, 1), repeat=3) if any(s)]
census(cubic, points, label=f"cubic, {len(points)} points")

# One degenerate equilibrium: equal perpendicular field and spin torque.
lone = make_model(zero, [0.01, 0, 0], 0.01, np.array([0.0, 1.0, 0.0]), alpha)
north = np.array([0.0, 0.0, 1.0])
assert np.linalg.norm(velocity(north, lone)) < 1e-12
assert np.linalg.norm(jacobian(north, lone)[0]) < 1e-6 * GAMMA * 0.01
lone_index = local_index(north, lone, size=0.1)
assert lone_index == 2 and winding(0, 1e3, lone) == 2
print(f"lone degenerate equilibrium: index {lone_index}")

# ---- Sizes of neglected effects, from rough material inputs.
exchange, vcma, barrier, field_like = 15e-12, 50e-15, 1e-9, 0.2
heat_path, conductivity = 50e-9, 20.0
volume = np.pi / 4 * length * width * thick
kT = const.k * temperature
voltage = J_use * RA
B_exchange = 2 * exchange * (np.pi / length)**2 / Ms
B_vcma = 2 * vcma * voltage / barrier / (Ms * thick)
print(f"rough: A {exchange*1e12:.0f} pJ/m, RA {RA*1e12:.0f} ohm um2, "
      f"VCMA {vcma*1e15:.0f} fJ/(V m)")
print(f"rough: barrier {barrier*1e9:.1f} nm, field-like ratio {field_like}")
print(f"rough: heat path {heat_path*1e9:.0f} nm, {conductivity:.0f} W/(m K)")
print(f"energy barrier/kT at {temperature:.0f} K: {Ms*Bk*volume/(2*kT):.1f}")
print(f"thermal rms in-plane angle "
      f"{np.degrees(np.sqrt(kT/(Ms*volume*Bk))):.1f} deg")
print(f"exchange field, half wave along a strip of this length {B_exchange*1e3:.1f} mT")
print(f"Oersted field bound {const.mu_0*J_use*length/4*1e3:.2f} mT")
print(f"field-like torque field {field_like*bs_use*1e3:.2f} mT")
print(f"voltage shift of out-of-plane field {B_vcma*1e3:.1f} mT")
print(f"barrier voltage {voltage:.2f} V, "
      f"heating {J_use*voltage*heat_path/conductivity:.0f} K")
print(f"annihilation: {bs_ann/bs_per_J/1e10:.0f} MA/cm2, "
      f"{bs_ann/bs_per_J*RA:.1f} V")
stray = np.array([0.0, 1.2e-3, 1.6e-3])
print(f"stray field added {np.linalg.norm(stray)*1e3:.1f} mT")
census(make_model([Bk, 0, -(Bd - B_vcma)], field_like * bs_use * p + stray,
                  bs_use, p, alpha), label="with corrections")
print("checks complete")
```

Printed output:

```
random models passed: 300
  with 2, 4, 6 equilibria: 179 82 39
in-plane anisotropy field 35 mT
out-of-plane field 800 mT, damping 0.01
Ms 1.0 MA/m, polarization 0.6
size 100 x 50 x 2.5 nm
gamma 176.09 rad/(ns T)
small-angle frequency 4.79 GHz
current used 8.0 MA/cm2, b_s 6.32 mT
threshold b_s 4.35 mT, current 5.51 MA/cm2
N nodes, F foci, C centers, S saddles
no damping: N0 F0 C4 S2, N+F+C-S=2
damping 0.01: N0 F4 C0 S2, N+F+C-S=2
damping 0.5: N2 F2 C0 S2, N+F+C-S=2
field direction -0.980 +0.170 +0.100
field 15 mT: N0 F4 C0 S2, N+F+C-S=2
field 40 mT: N0 F3 C0 S1, N+F+C-S=2
field 1500 mT: N0 F2 C0 S0, N+F+C-S=2
threshold current: N0 F3 C1 S2, N+F+C-S=2
current used: N0 F4 C0 S2, N+F+C-S=2
b_s = 0.99 Bd/2: N0 F4 C0 S2, N+F+C-S=2
b_s = 1.01 Bd/2: N0 F2 C0 S0, N+F+C-S=2
equilibria at 15 mT, no current:
 m=(+0.018,-0.003,-1.000) det=20779.6/ns^2 tr=+2.884/ns focus
 m=(+0.018,-0.003,+1.000) det=20627.5/ns^2 tr=+2.873/ns focus
 m=(-0.999,+0.051,+0.002) det=1307.5/ns^2 tr=-1.583/ns focus
 m=(+0.992,+0.126,+0.002) det=498.8/ns^2 tr=-1.479/ns focus
 m=(+0.389,-0.921,+0.002) det=-802.4/ns^2 tr=-1.347/ns saddle
 m=(+0.458,+0.889,+0.002) det=-617.3/ns^2 tr=-1.370/ns saddle
equilibria at the current used, no field:
 m=(+0.000,-0.008,-1.000) det=20706.3/ns^2 tr=+2.878/ns focus
 m=(+0.000,+0.008,+1.000) det=20706.3/ns^2 tr=+2.878/ns focus
 m=(-0.000,-1.000,-0.008) det=-869.2/ns^2 tr=-1.347/ns saddle
 m=(-0.000,+1.000,+0.008) det=-869.2/ns^2 tr=-1.347/ns saddle
 m=(+1.000,+0.000,+0.000) det=907.3/ns^2 tr=+0.693/ns focus
 m=(-1.000,+0.000,+0.000) det=907.3/ns^2 tr=-3.757/ns focus
cubic, 26 points: N0 F14 C0 S12, N+F+C-S=2
lone degenerate equilibrium: index 2
rough: A 15 pJ/m, RA 5 ohm um2, VCMA 50 fJ/(V m)
rough: barrier 1.0 nm, field-like ratio 0.2
rough: heat path 50 nm, 20 W/(m K)
energy barrier/kT at 300 K: 41.5
thermal rms in-plane angle 6.3 deg
exchange field, half wave along a strip of this length 29.6 mT
Oersted field bound 2.51 mT
field-like torque field 1.26 mT
voltage shift of out-of-plane field 16.0 mT
barrier voltage 0.40 V, heating 80 K
annihilation: 506 MA/cm2, 25.3 V
stray field added 2.0 mT
with corrections: N0 F4 C0 S2, N+F+C-S=2
checks complete
```
